# Why relaxed GaAs(110) surfaces can have nearly flat bands: a numerical check

```python
"""Why relaxed GaAs(110) can have nearly flat bands.

Result under test: tilting the surface chain (As out, Ga in) at fixed bond
lengths lowers the filled As dangling state and raises the empty Ga one. This
clears the fundamental gap and reduces the intrinsic band bending; a remainder
is left by thermal filling of a surface band close to the conduction edge.

Model: nearest-neighbour sp3s* tight binding, Vogl-Hjalmarson-Dow parameters,
without spin-orbit coupling. Energies in eV, bulk valence top at zero.
Axes: x = [001], y = [1-10] (chain), z = [110] (outward normal).
Lengths inside the lattice routines are in units of a/4 (a = lattice constant).
tilt = rotation of the surface chain in degrees, positive when As is raised.
s-fraction = weight of the s orbital in the dangling hybrid.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

R2, R3 = np.sqrt(2.0), np.sqrt(3.0)
E_AS = np.array([-8.3431, 1.0414, 1.0414, 1.0414, 8.5914])
E_GA = np.array([-2.6569, 3.6686, 3.6686, 3.6686, 6.7386])
V_SS, V_XX, V_XY = -6.4513, 1.9546, 5.0779
V_SA_PC, V_PA_SC = 4.4800, 5.7839
V_XA_PC, V_PA_XC = 4.8422, 4.8077      # X marks the excited s* orbital


def bulk_bands(k):
    """Bulk bands from the Hamiltonian written in cubic coordinates."""
    kc = np.array([(k[2] + k[1]) / R2, (k[2] - k[1]) / R2, k[0]])
    signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    phase = np.exp(1j * signs @ kc) / 4
    g0, g = phase.sum(), phase @ signs
    block = np.zeros((5, 5), complex)
    block[0, 0] = V_SS * g0
    block[0, 1:4], block[1:4, 0] = V_SA_PC * g, -V_PA_SC * g
    block[4, 1:4], block[1:4, 4] = V_XA_PC * g, -V_PA_XC * g
    for i in range(3):
        for j in range(3):
            block[1 + i, 1 + j] = (V_XX * g0 if i == j else
                                   V_XY * np.sum(phase * signs[:, i] * signs[:, j]))
    h = np.diag(np.concatenate([E_AS, E_GA])).astype(complex)
    h[:5, 5:], h[5:, :5] = block, block.conj().T
    return np.linalg.eigvalsh(h)


def bond_block(direction):
    """Two-centre couplings from As (rows) to Ga (columns)."""
    pp_sigma, pp_pi = (V_XX + 2 * V_XY) / 4, (V_XX - V_XY) / 4
    nn = np.outer(direction, direction)
    b = np.zeros((5, 5))
    b[0, 0] = V_SS / 4
    b[0, 1:4] = direction * V_SA_PC * R3 / 4
    b[1:4, 0] = -direction * V_PA_SC * R3 / 4
    b[4, 1:4] = direction * V_XA_PC * R3 / 4
    b[1:4, 4] = -direction * V_PA_XC * R3 / 4
    b[1:4, 1:4] = pp_sigma * nn + pp_pi * (np.eye(3) - nn)
    return b


def displacements(tilt):
    """Surface As and Ga displacements that keep every bond length."""
    c, s = np.cos(np.radians(tilt)), np.sin(np.radians(tilt))
    span = np.sqrt(10 - 6 * c)
    height = np.sqrt(3 - span**2 / 4)
    move_as = np.array([(c - 1) / 2 + height * s / span, 0,
                        -R2 + s / 2 + height * (3 - c) / span])
    return move_as, move_as + np.array([1 - c, 0, -s])


def make_crystal(layers, tilt=0.0, periodic=False, level_shift=0.0):
    """On-site levels and bonds; both slab faces relax as mirror images."""
    arsenic = np.arange(layers)[:, None] * np.array([2, -R2, -R2])
    gallium = arsenic + np.array([-1, R2, 0])
    levels = np.tile(np.concatenate([E_AS, E_GA]), layers)
    if not periodic:
        mirror = np.array([1, 1, -1])
        for atoms, move in zip((arsenic, gallium), displacements(tilt)):
            atoms[0] += move
            atoms[-1] += move * mirror
        for m in (0, layers - 1):
            levels[10 * m:10 * m + 5] += level_shift
            levels[10 * m + 5:10 * m + 10] -= level_shift
    bonds = []
    z_images = (-1, 0, 1) if periodic else (0,)
    for i in range(layers):
        for j in range(layers):
            if not periodic and abs(i - j) > 1:
                continue
            base = gallium[j] - arsenic[i]
            base[0] -= 4 * np.round(base[0] / 4)
            base[1] -= 2 * R2 * np.round(base[1] / (2 * R2))
            for tx in (-1, 0, 1):
                for ty in (-1, 0, 1):
                    for tz in z_images:
                        v = base + np.array([4 * tx, 2 * R2 * ty, R2 * layers * tz])
                        if abs(np.linalg.norm(v) - R3) < 1e-6:
                            bonds.append((10 * i, 10 * j + 5, v, bond_block(v / R3)))
    # every bond of the ideal crystal must survive at its bulk length
    assert len(bonds) == 4 * layers - (0 if periodic else 2)
    return levels, bonds


def hamiltonian(crystal, kx, ky):
    levels, bonds = crystal
    upper = np.zeros((len(levels), len(levels)), complex)
    for row, col, v, block in bonds:
        upper[row:row + 5, col:col + 5] += block * np.exp(1j * (kx * v[0] + ky * v[1]))
    return upper + upper.conj().T + np.diag(levels)


KX_EDGE, KY_EDGE = np.pi / 4, np.pi / (2 * R2)


def gap_edges(layers, tilt, level_shift=0.0):
    """Highest filled, lowest empty energy, and width of lowest empty band."""
    crystal = make_crystal(layers, tilt, level_shift=level_shift)
    filled, empty = [], []
    for kx in np.linspace(0, KX_EDGE, 6):
        for ky in np.linspace(0, KY_EDGE, 6):
            e = np.linalg.eigvalsh(hamiltonian(crystal, kx, ky))
            filled.append(e[4 * layers - 1])
            empty.append(e[4 * layers])
    return max(filled), min(empty), max(empty) - min(empty)


def band_energy(tilt, layers=11):
    """Filled-band energy per surface cell (two spins, two faces)."""
    crystal = make_crystal(layers, tilt)
    mesh = (np.arange(4) + 0.5) / 4
    return np.mean([np.linalg.eigvalsh(hamiltonian(crystal, p * KX_EDGE, q * KY_EDGE))
                    [:4 * layers].sum() for p in mesh for q in mesh])


def surface_weights(vectors, layers, offset):
    rows = np.concatenate([np.arange(5) + offset,
                           np.arange(5) + offset + 10 * (layers - 1)])
    return np.sum(np.abs(vectors[rows])**2, axis=0)


def dangling_hybrid(tilt, species):
    """Chain-back angle, numerical s-fraction, and formula s-fraction."""
    bonds = make_crystal(5, tilt)[1]
    if species == "As":
        vecs = [v / R3 for row, col, v, b in bonds if row == 0]
    else:
        vecs = [-v / R3 for row, col, v, b in bonds if col == 5]
    chain = [v for v in vecs if abs(v[1]) > 0.1]
    back = [v for v in vecs if abs(v[1]) < 0.1][0]
    assert len(chain) == 2

    def hybrids(angles):
        return np.array([np.concatenate([[np.sin(t)], np.cos(t) * u])
                         for t, u in zip((angles[0], angles[0], angles[1]),
                                         (chain[0], chain[1], back))])

    def overlaps(angles):
        h = hybrids(angles)
        return [h[0] @ h[1], h[0] @ h[2]]

    root = fsolve(overlaps, [np.pi / 6, np.pi / 6], xtol=1e-12)
    assert np.max(np.abs(overlaps(root))) < 1e-8
    numerical = np.linalg.svd(hybrids(root))[2][3, 0]**2
    cosine = chain[0] @ back
    formula = (1 - 3 * cosine**2) / (2 * (1 + 3 * cosine**2))
    return np.degrees(np.arccos(cosine)), numerical, formula


# Bulk edges, and slab couplings against the bulk Hamiltonian
gamma = bulk_bands(np.zeros(3))
VBM, CBM = gamma[3], gamma[4]
assert abs(VBM) < 0.01 and CBM > 1
test_layers, kx0, ky0 = 4, 0.31, 0.47
folded = np.sort(np.concatenate([
    bulk_bands(np.array([kx0, ky0, 2 * np.pi * j / (R2 * test_layers)]))
    for j in range(test_layers)]))
periodic = np.linalg.eigvalsh(hamiltonian(make_crystal(test_layers, periodic=True), kx0, ky0))
bulk_error = np.max(np.abs(folded - periodic))
assert bulk_error < 1e-9

# Tilt preferred by the filled-band energy
energy_ideal = band_energy(0.0)
best = minimize_scalar(band_energy, bounds=(2, 60), method="bounded", options={"xatol": 0.05})
TILT, gain = best.x, energy_ideal - best.fun
opposite_cost = band_energy(-15.0) - energy_ideal
gain_thick = band_energy(0.0, 15) - band_energy(TILT, 15)
assert 15 < TILT < 45 and gain > 0.1 and opposite_cost > 0
assert abs(gain - gain_thick) < 0.03
A_NM = 0.5653                      # rough lattice constant
move_as, move_ga = displacements(TILT)
assert move_as[2] > 0 > move_ga[2]

# Rehybridization
hybrid = {}
for atom in ("As", "Ga"):
    for angle in (0.0, 10.0, 20.0, TILT):
        hybrid[atom, angle] = dangling_hybrid(angle, atom)
        assert abs(hybrid[atom, angle][1] - hybrid[atom, angle][2]) < 1e-7
assert hybrid["As", TILT][1] > 0.25 > hybrid["Ga", TILT][1]


def hybrid_energy(atom, angle):
    f, lev = hybrid[atom, angle][1], (E_AS if atom == "As" else E_GA)
    return f * lev[0] + (1 - f) * lev[1]


# Gap states of the slab
T = 300.0
KT = const.k * T / const.e
LAYERS = 21
edges = {t: gap_edges(LAYERS, t) for t in (-10.0, 0.0, 10.0, 20.0, TILT)}
width = {t: e[1] - e[0] for t, e in edges.items()}
thin = gap_edges(15, 0.0)
assert abs(thin[1] - edges[0.0][1]) < 0.05
assert width[-10.0] < width[0.0] < width[TILT]
assert edges[0.0][1] < CBM - 0.1            # ideal surface: empty band in gap
# the gap counts as cleared if no state lies deeper in it than 2 kT
assert edges[TILT][0] < VBM + 2 * KT and edges[TILT][1] > CBM - 2 * KT
adverse = gap_edges(LAYERS, TILT, level_shift=0.5)

# Dangling states at the zone edge along the chain
zone_edge = {}
for t in (0.0, TILT):
    e, vec = np.linalg.eigh(hamiltonian(make_crystal(LAYERS, t), 0.0, KY_EDGE))
    top = 4 * LAYERS - 1
    zone_edge[t] = (e[top], surface_weights(vec, LAYERS, 0)[top],
                    e[top + 1], surface_weights(vec, LAYERS, 5)[top + 1])
assert zone_edge[0.0][1] > 0.3 and zone_edge[0.0][3] > 0.3
assert zone_edge[TILT][0] < zone_edge[0.0][0] and zone_edge[TILT][2] > zone_edge[0.0][2]


def projected_bulk(kx, ky):
    """Top filled and lowest empty bulk energy at one surface wave vector."""
    e = np.array([bulk_bands(np.array([kx, ky, kz]))
                  for kz in np.linspace(0, 2 * np.pi / R2, 81)])
    return e[:, 3].max(), e[:, 4].min()


edge_filled, edge_empty = projected_bulk(0.0, KY_EDGE)

# Lowest empty state of the relaxed slab that is centred on surface Ga
relaxed = make_crystal(LAYERS, TILT)
surface_empty, surface_place = np.inf, None
for kx in np.linspace(0, KX_EDGE, 6):
    for ky in np.linspace(0, KY_EDGE, 6):
        e, vec = np.linalg.eigh(hamiltonian(relaxed, kx, ky))
        weight = surface_weights(vec, LAYERS, 5)
        for energy, w in zip(e[4 * LAYERS:], weight[4 * LAYERS:]):
            if w > 0.25 and energy < surface_empty:
                surface_empty, surface_place = energy, (kx, ky, w)
assert np.isfinite(surface_empty)
place_bulk = projected_bulk(surface_place[0], surface_place[1])[1]

# Band bending of n-type material; rough GaAs permittivity and electron mass
DONORS, LOW_DONORS, EPS_R, MASS = 1e17, 1e15, 12.9, 0.067     # donors per cm3
eps, mass = EPS_R * const.epsilon_0, MASS * const.m_e
n_c = 2 * (mass * const.k * T / (2 * np.pi * const.hbar**2))**1.5


def fermi_half(eta):
    return 2 / np.sqrt(np.pi) * quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]


def fermi_depth(donors):
    """Distance of the Fermi level below the bulk conduction edge."""
    return -KT * brentq(lambda x: fermi_half(x) - donors * 1e6 / n_c, -15, 10)


depth_of = {n: fermi_depth(n) for n in (DONORS, LOW_DONORS)}
depth_boltzmann = KT * np.log(n_c / (DONORS * 1e6))


def depletion(bending, donors=DONORS):
    """Depletion charge per cm2, in elementary charges."""
    v = bending / KT
    return np.sqrt(2 * eps * donors * 1e6 * const.k * T * (v + np.expm1(-v))) / const.e * 1e-4


# Poisson equation in Debye lengths and thermal voltages, from bulk to surface
reach = lambda x, y: y[0] - 10.0
reach.terminal = True
poisson = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 60), [1e-3, 1e-3],
                    events=reach, rtol=1e-9, atol=1e-12)
slope = poisson.y_events[0][0][1]
debye = np.sqrt(eps * const.k * T / (const.e**2 * DONORS * 1e6))
charge_poisson = slope * DONORS * 1e6 * debye * 1e-4
assert abs(charge_poisson / depletion(10 * KT) - 1) < 1e-4

cells = 1 / (A_NM**2 / R2) * 1e14
band_width = edges[0.0][2]
surface_dos = 2 * cells / band_width


def bending_for(band_bottom, donors=DONORS, dos=surface_dos):
    """Band bending for a surface band that starts at the given energy."""
    def imbalance(v):
        above_fermi = band_bottom - CBM + depth_of[donors] + v
        return dos * KT * np.logaddexp(0, -above_fermi / KT) - depletion(v, donors)
    return brentq(imbalance, 0.0, 3.0, xtol=1e-13)


bend_ideal = {n: bending_for(edges[0.0][1], n) for n in depth_of}
bend_relaxed = {n: bending_for(surface_empty, n) for n in depth_of}
share = {n: bend_relaxed[n] / bend_ideal[n] for n in depth_of}
bend_sparse = bending_for(surface_empty, DONORS, surface_dos / 10)
bend_at_edge = bending_for(CBM)
assert all(bend_relaxed[n] < bend_ideal[n] for n in depth_of)
assert share[LOW_DONORS] < share[DONORS]
charge_ideal = depletion(bend_ideal[DONORS])
field = charge_ideal * 1e4 * const.e / eps * 1e-8
tunnel_energy = const.hbar / 2 * np.sqrt(DONORS * 1e6 / (mass * eps))
BREAKDOWN, GAP_300, SPIN_ORBIT = 0.5, 1.42, 0.34     # rough known values

print(f"Bulk model: valence top {VBM:.3f} eV, gap {CBM - VBM:.3f} eV")
print(f"Periodic slab against bulk, largest difference: {bulk_error:.1e} eV")
print(f"Preferred tilt: {TILT:.1f} deg; energy gain {gain:.3f} eV per surface cell")
print(f"Same gain with 15 instead of 11 layers: {gain_thick:.3f} eV")
print(f"Energy cost of opposite tilt, -15 deg: {opposite_cost:.3f} eV per cell")
print(f"Lattice constant (rough): {A_NM:.4f} nm")
print(f"As height change: {move_as[2] * A_NM / 4:+.4f} nm")
print(f"Ga height change: {move_ga[2] * A_NM / 4:+.4f} nm")
print(f"As-Ga height difference: {(move_as[2] - move_ga[2]) * A_NM / 4:.4f} nm")
for atom in ("As", "Ga"):
    for t in (0.0, TILT):
        print(f"{atom}, tilt {t:.1f} deg: chain-back angle {hybrid[atom, t][0]:.1f} deg, "
              f"s-fraction {hybrid[atom, t][1]:.3f}, hybrid {hybrid_energy(atom, t):.2f} eV")
print(f"Slab layers: {LAYERS}; edges over the surface zone:")
for t, e in edges.items():
    print(f"  tilt {t:5.1f} deg: top filled {e[0]:.3f} eV, lowest empty {e[1]:.3f} eV")
print(f"Ideal lowest empty, 15 layers: {thin[1]:.3f} eV")
print("Zone edge along the chain (weights on surface atoms of both faces):")
for t, z in zone_edge.items():
    print(f"  tilt {t:.1f} deg: filled {z[0]:.3f} eV, As weight {z[1]:.2f}; "
          f"empty {z[2]:.3f} eV, Ga weight {z[3]:.2f}")
print(f"  bulk states there: filled up to {edge_filled:.3f} eV, empty from {edge_empty:.3f} eV")
print(f"Relaxed: lowest empty state with Ga weight > 0.25: {surface_empty:.3f} eV")
print(f"  at kx {surface_place[0] / KX_EDGE:.1f}, ky {surface_place[1] / KY_EDGE:.1f} "
      f"of zone edge; Ga weight {surface_place[2]:.2f}")
print(f"  bulk empty states there start at {place_bulk:.3f} eV")
print(f"Adverse 0.5 eV surface shifts: filled {adverse[0]:.3f}, empty {adverse[1]:.3f} eV")
print(f"Inputs: T {T:.0f} K, eps_r {EPS_R}, mass {MASS} m_e")
print(f"kT: {KT:.4f} eV; surface cells: {cells:.3e} per cm2")
print(f"Ideal empty-band width: {band_width:.3f} eV; states {surface_dos:.2e} per eV cm2")
for n in depth_of:
    print(f"Donors {n:.0e} per cm3: Fermi level {depth_of[n]:.4f} eV below conduction edge")
    print(f"  bending: ideal {bend_ideal[n]:.3f} eV, relaxed {bend_relaxed[n]:.4f} eV, "
          f"share left {share[n]:.3f}")
print(f"Following lines: {DONORS:.0e} donors per cm3")
print(f"Fermi depth without degeneracy: {depth_boltzmann:.4f} eV")
print(f"Ideal surface charge: {charge_ideal:.2e} e/cm2, {charge_ideal / cells:.5f} per cell")
print(f"Relaxed bending with tenfold fewer surface states: {bend_sparse:.4f} eV")
print(f"Bending if surface band began at conduction edge: {bend_at_edge:.3f} eV")
print(f"Charged defects for 0.1 eV bending: {depletion(0.1):.2e} per cm2, "
      f"one per {cells / depletion(0.1):.0f} cells")
print(f"Surface field, ideal: {field:.3f} MV/cm; rough breakdown {BREAKDOWN} MV/cm")
print(f"Tunnelling energy E00: {tunnel_energy / const.e:.4f} eV, "
      f"{tunnel_energy / const.e / KT:.2f} kT" if tunnel_energy < 1e-15 else
      f"Tunnelling energy E00: {tunnel_energy:.4f} eV, {tunnel_energy / KT:.2f} kT")
print(f"Model gap minus rough 300 K gap: {CBM - VBM - GAP_300:.2f} eV")
print(f"Valence-top rise from spin-orbit, rough: {SPIN_ORBIT / 3:.2f} eV")
print("verified")
```

Printed output:

```
Bulk model: valence top 0.000 eV, gap 1.550 eV
Periodic slab against bulk, largest difference: 2.0e-14 eV
Preferred tilt: 24.7 deg; energy gain 0.916 eV per surface cell
Same gain with 15 instead of 11 layers: 0.916 eV
Energy cost of opposite tilt, -15 deg: 1.303 eV per cell
Lattice constant (rough): 0.5653 nm
As height change: +0.0188 nm
Ga height change: -0.0403 nm
As-Ga height difference: 0.0591 nm
As, tilt 0.0 deg: chain-back angle 109.5 deg, s-fraction 0.250, hybrid -1.30 eV
As, tilt 24.7 deg: chain-back angle 91.1 deg, s-fraction 0.499, hybrid -3.64 eV
Ga, tilt 0.0 deg: chain-back angle 109.5 deg, s-fraction 0.250, hybrid 2.09 eV
Ga, tilt 24.7 deg: chain-back angle 123.7 deg, s-fraction 0.020, hybrid 3.54 eV
Slab layers: 21; edges over the surface zone:
  tilt -10.0 deg: top filled 0.589 eV, lowest empty 1.084 eV
  tilt   0.0 deg: top filled 0.260 eV, lowest empty 1.285 eV
  tilt  10.0 deg: top filled 0.029 eV, lowest empty 1.449 eV
  tilt  20.0 deg: top filled -0.013 eV, lowest empty 1.550 eV
  tilt  24.7 deg: top filled -0.013 eV, lowest empty 1.577 eV
Ideal lowest empty, 15 layers: 1.283 eV
Zone edge along the chain (weights on surface atoms of both faces):
  tilt 0.0 deg: filled -0.346 eV, As weight 0.72; empty 1.406 eV, Ga weight 0.73
  tilt 24.7 deg: filled -1.250 eV, As weight 0.59; empty 1.961 eV, Ga weight 0.46
  bulk states there: filled up to -1.399 eV, empty from 2.030 eV
Relaxed: lowest empty state with Ga weight > 0.25: 1.577 eV
  at kx 1.0, ky 1.0 of zone edge; Ga weight 0.37
  bulk empty states there start at 1.690 eV
Adverse 0.5 eV surface shifts: filled -0.012, empty 1.419 eV
Inputs: T 300 K, eps_r 12.9, mass 0.067 m_e
kT: 0.0259 eV; surface cells: 4.425e+14 per cm2
Ideal empty-band width: 0.343 eV; states 2.58e+15 per eV cm2
Donors 1e+17 per cm3: Fermi level 0.0359 eV below conduction edge
  bending: ideal 0.348 eV, relaxed 0.0788 eV, share left 0.227
Donors 1e+15 per cm3: Fermi level 0.1571 eV below conduction edge
  bending: ideal 0.289 eV, relaxed 0.0339 eV, share left 0.117
Following lines: 1e+17 donors per cm3
Fermi depth without degeneracy: 0.0380 eV
Ideal surface charge: 6.77e+11 e/cm2, 0.00153 per cell
Relaxed bending with tenfold fewer surface states: 0.0350 eV
Bending if surface band began at conduction edge: 0.101 eV
Charged defects for 0.1 eV bending: 3.26e+11 per cm2, one per 1356 cells
Surface field, ideal: 0.095 MV/cm; rough breakdown 0.5 MV/cm
Tunnelling energy E00: 0.0063 eV, 0.24 kT
Model gap minus rough 300 K gap: 0.13 eV
Valence-top rise from spin-orbit, rough: 0.11 eV
verified
```
